# Sheet densities from spin-resolved hole oscillation frequencies: a program that tests the result

```python
# Result under test: an oscillation frequency f (in 1/B) of ONE spin-resolved
# hole subband gives its sheet density p = e f / h in the low-field limit.
# Limits of the rule are studied with the cubic Rashba model
#   H = A k^2 + i beta (k_-^3 s_+ - k_+^3 s_-) + zeta hbar w_c s_z,
# A = hbar^2/2m, beta = spin-orbit strength, zeta = g m/(4 m0), w_c = e B/m.
# To leading order at low field the local frequency is f +- c B^2
# (+ for the upper energy branch).
# Internal units: meV, nm, T.  Hole energy is counted upwards.
import numpy as np
from scipy import constants as C
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc

f_up, f_low = 20.0, 24.0            # given frequencies: upper, lower branch
mass, g_size = 0.10, 10.0           # rough strained-Ge values
B_min, B_max, temperature = 0.25, 0.60, 0.3
gamma = 0.10                        # Gaussian level width, meV
flux_density = C.e / C.h * 1e-18    # states per nm^2 per tesla
A0 = C.hbar**2 / (2 * C.m_e) / C.e * 1e21   # meV nm^2
A = A0 / mass
area_l = C.hbar / C.e * 1e18        # l^2 times B, nm^2 T

# ---- derived formulas --------------------------------------------------
p_up, p_low = flux_density * f_up, flux_density * f_low
p_tot = p_up + p_low
k1, k2 = np.sqrt(4 * np.pi * p_up), np.sqrt(4 * np.pi * p_low)
beta = A * (k2 - k1) / (k1**2 - k1 * k2 + k2**2)
E_F = A * k1**2 + beta * k1**3
hw1 = 2 * A / area_l                # cyclotron energy per tesla


def shift_coefficient(sign, k, zeta):
    top = (1.5 - zeta)**2 - (beta * k / A)**2
    return top * hw1 / (2 * beta * k**3 * (1 + sign * 1.5 * beta * k / A))


# ---- test 1: count k-states of the 2x2 Hamiltonian in a finite box -----
box = 6000.0
ticks = 2 * np.pi / box * np.arange(-290, 291)
kx, ky = np.meshgrid(ticks, ticks)
ham = np.zeros(kx.shape + (2, 2), complex)
ham[..., 0, 0] = ham[..., 1, 1] = A * (kx**2 + ky**2)
ham[..., 0, 1] = 1j * beta * (kx - 1j * ky)**3
ham[..., 1, 0] = np.conj(ham[..., 0, 1])
bands = np.linalg.eigvalsh(ham)
count_low = np.sum(bands[..., 0] < E_F) / box**2
count_up = np.sum(bands[..., 1] < E_F) / box**2
assert abs(count_low / p_low - 1) < 1e-3   # finite-box counting noise
assert abs(count_up / p_up - 1) < 1e-3


# ---- Landau levels -----------------------------------------------------
def pair_levels(n, B, zeta):
    """Both levels of the coupled pair (up, n-3), (down, n)."""
    n, B = np.broadcast_arrays(np.asarray(n, float), np.asarray(B, float))
    s = 2 * B / area_l
    h = np.zeros(n.shape + (2, 2))
    h[..., 0, 0] = A * s * (n - 2.5 + zeta)
    h[..., 1, 1] = A * s * (n + 0.5 - zeta)
    h[..., 0, 1] = beta * s**1.5 * np.sqrt(n * (n - 1) * (n - 2))
    h[..., 1, 0] = h[..., 0, 1]
    return np.linalg.eigvalsh(h)


def closed_levels(n, B, zeta):
    N = n - 1.0
    ksq = 2 * N * B / area_l
    root = np.sqrt((1.5 - zeta)**2 * (hw1 * B)**2
                   + beta**2 * ksq**3 * (1 - 1 / N**2))
    return np.concatenate([A * ksq - root, A * ksq + root])


zeta_size = g_size * mass / 4
zetas = (-zeta_size, zeta_size)

# ---- test 2: full ladder-operator matrix against the level formula -----
dim, B_test = 150, 0.5
lower = np.diag(np.sqrt(np.arange(1.0, dim)), 1)
number = np.diag(np.arange(dim) + 0.5)
unit = np.eye(dim)
s_test = 2 * B_test / area_l
for zeta in zetas:
    coupling = 1j * beta * s_test**1.5 * np.linalg.matrix_power(lower, 3)
    full = np.block([[A * s_test * (number + zeta * unit), coupling],
                     [coupling.conj().T, A * s_test * (number - zeta * unit)]])
    exact = np.linalg.eigvalsh(full)
    single = hw1 * B_test * (np.arange(3) + 0.5 - zeta)
    formula = np.sort(np.concatenate(
        [single, closed_levels(np.arange(3, dim), B_test, zeta)]))
    exact, formula = exact[exact < 40], formula[formula < 40]
    assert len(exact) == len(formula)
    assert np.max(np.abs(exact - formula)) < 1e-8

# ---- test 3: only the contour area matters (fourfold warped contour) ---
warp = 0.15
W = warp * A**2 / E_F               # extra energy W k^4 cos(4 phi)
dim_w = 120
low_w = np.diag(np.sqrt(np.arange(1.0, dim_w)), 1)
four = np.linalg.matrix_power(low_w, 4)
warped = (A * s_test * np.diag(np.arange(dim_w) + 0.5)
          + 0.5 * W * s_test**2 * (four + four.T))
index_warp = np.interp(E_F, np.linalg.eigvalsh(warped), np.arange(dim_w)) + 0.5
phi = np.linspace(0, 2 * np.pi, 4000, endpoint=False)
ksq_phi = 2 * E_F / (A + np.sqrt(A**2 + 4 * W * np.cos(4 * phi) * E_F))
area_warp = np.pi * np.mean(ksq_phi)
index_area = area_warp * area_l / (2 * np.pi * B_test)
index_circle = E_F / (hw1 * B_test)
assert abs(index_warp - index_area) < 0.03   # higher orders in 1/N
assert abs(index_warp - index_circle) > 0.5  # the case can tell them apart


# ---- test 4: local frequency from exact crossings of the Fermi energy --
def local_frequency(branch, f, B_wanted, zeta):
    """branch 1 = upper, 0 = lower; returns field and local frequency."""
    n0 = int(round(f / B_wanted)) + 1
    x = [1 / brentq(lambda B: pair_levels(n, B, zeta)[branch] - E_F,
                    0.4 * B_wanted, 2.2 * B_wanted, xtol=1e-13)
         for n in (n0 - 1, n0, n0 + 1)]
    return 1 / x[1], 2 / (x[2] - x[0])


for zeta in zetas:
    for branch, sign, f, k in ((1, 1, f_up, k1), (0, -1, f_low, k2)):
        B_c, F = local_frequency(branch, f, 0.3, zeta)
        predicted = sign * shift_coefficient(sign, k, zeta) * B_c**2
        # next order in (cyclotron energy / spin splitting)^2 is a few percent
        assert abs((F - f) / predicted - 1) < 0.08


# ---- test 5: simulated oscillations at fixed total density -------------
def simulated_peaks(zeta):
    x = np.linspace(1 / B_max, 1 / B_min, 800)
    B = 1 / x
    pairs = pair_levels(np.arange(3, 220)[None, :], B[:, None], zeta)
    singles = hw1 * B[:, None] * (np.arange(3)[None, :] + 0.5 - zeta)
    lev = np.concatenate([pairs.reshape(len(B), -1), singles], axis=1)
    lo, hi = np.full(len(B), E_F - 4), np.full(len(B), E_F + 4)
    for _ in range(35):
        mu = 0.5 * (lo + hi)
        filled = flux_density * B * np.sum(
            0.5 * erfc((lev - mu[:, None]) / (np.sqrt(2) * gamma)), axis=1)
        lo, hi = np.where(filled < p_tot, mu, lo), np.where(filled < p_tot, hi, mu)
    dos = B * np.sum(np.exp(-0.5 * ((lev - mu[:, None]) / gamma)**2), axis=1)
    signal = (dos - dos.mean()) * np.hanning(len(x))
    freq = np.arange(10, 35, 0.01)
    power = np.abs(np.exp(-2j * np.pi * freq[:, None] * x[None, :]) @ signal)
    top = np.where((power[1:-1] > power[:-2]) & (power[1:-1] > power[2:]))[0] + 1
    best = top[np.argsort(power[top])[-2:]]
    return np.sort(freq[best])


peaks = {zeta: simulated_peaks(zeta) for zeta in zetas}
for zeta in zetas:
    read = flux_density * peaks[zeta]
    # finite-field shift of order c B^2 limits the agreement
    assert abs(read[0] / count_up - 1) < 0.02
    assert abs(read[1] / count_low - 1) < 0.02

# ---- sizes of limiting and neglected effects ---------------------------
# Both damping factors take the level spacing as hbar w_c. Spin-orbit coupling
# makes the spacing at E_F wider in the upper branch and narrower in the lower,
# so the upper branch is damped less and the lower branch more.
def thermal_factor(B):
    X = 2 * np.pi**2 * C.k * temperature / C.e * 1e3 / (hw1 * B)
    return X / np.sinh(X)


def width_exponent(B):
    return 2 * np.pi**2 * gamma**2 / (hw1 * B)**2


mu_q = np.pi / (width_exponent(B_min) * B_min) * 1e4
well, barrier, mass_z, dz = 10.0, 100.0, 0.20, 0.02
z = np.arange(-20, 20 + dz / 2, dz)
t = A0 / mass_z / dz**2
E_z = eigh_tridiagonal(2 * t + barrier * (np.abs(z) > well / 2),
                       np.full(len(z) - 1, -t), select='i',
                       select_range=(0, 1))[0]
assert E_z[1] - E_z[0] > E_F        # flat well: only one confinement subband is filled

# ---- printed numbers ---------------------------------------------------
print(f"e/h = {flux_density*1e4:.5f} x 1e10 cm^-2 per T")
print(f"given frequencies: {f_up:.1f} T and {f_low:.1f} T")
print(f"density from lower frequency = {p_up*1e3:.3f} x 1e11 cm^-2")
print(f"density from higher frequency = {p_low*1e3:.3f} x 1e11 cm^-2")
print(f"total density = {p_tot*1e3:.3f} x 1e11 cm^-2")
print(f"imbalance (difference/total) = {(p_low-p_up)/p_tot:.4f}")
print(f"Hall slope 1/(e p) = {1/(C.e*p_tot*1e18):.1f} ohm/T")
print(f"box count, upper branch = {count_up*1e3:.3f} x 1e11 cm^-2")
print(f"box count, lower branch = {count_low*1e3:.3f} x 1e11 cm^-2")
print(f"in-plane mass = {mass:.2f} m0, |g| = {g_size:.0f}, |zeta| = {zeta_size:.2f}")
print(f"A = hbar^2/2m = {A:.2f} meV nm^2")
print(f"Fermi wave numbers k1, k2 = {k1:.4f}, {k2:.4f} nm^-1")
print(f"beta = {beta:.1f} meV nm^3")
print(f"Fermi energy = {E_F:.2f} meV")
print(f"spin splitting 2 beta k^3 at k1, k2 = {2*beta*k1**3:.2f}, {2*beta*k2**3:.2f} meV")
print(f"cyclotron energy per tesla = {hw1:.3f} meV/T")
print(f"warped contour, warp {warp:.2f}, B = {B_test:.1f} T: level index n plus one half at E_F")
print(f"  diagonalized {index_warp:.3f}, from area {index_area:.3f}, circle {index_circle:.3f}")
for zeta in zetas:
    cu, cl = shift_coefficient(1, k1, zeta), shift_coefficient(-1, k2, zeta)
    print(f"zeta = {zeta:+.2f}: c upper, lower = {cu:.3f}, {cl:.3f} T^-1")
    for B_w in (0.3, 1.0):
        Bu, Fu = local_frequency(1, f_up, B_w, zeta)
        Bl, Fl = local_frequency(0, f_low, B_w, zeta)
        print(f"  exact local frequency: {Fu:.3f} T at B = {Bu:.3f} T;"
              f" {Fl:.3f} T at B = {Bl:.3f} T")
    pk = peaks[zeta]
    print(f"  simulated Fourier peaks = {pk[0]:.2f}, {pk[1]:.2f} T")
    print(f"  densities read from them = {pk[0]*flux_density*1e3:.3f},"
          f" {pk[1]*flux_density*1e3:.3f} x 1e11 cm^-2")
print(f"field window = {B_min:.2f} to {B_max:.2f} T")
print(f"window length in 1/B = {1/B_min-1/B_max:.3f} T^-1")
print(f"least length to resolve the peaks = {1/(f_low-f_up):.3f} T^-1")
print(f"thermal factor for level spacing hbar w_c at {temperature:.1f} K, window ends = "
      f"{thermal_factor(B_min):.3f}, {thermal_factor(B_max):.3f}")
print(f"level width (Gaussian) = {gamma:.2f} meV")
print(f"width damping factor for level spacing hbar w_c, window ends = {np.exp(-width_exponent(B_min)):.3f},"
      f" {np.exp(-width_exponent(B_max)):.3f}")
print(f"equivalent quantum mobility at {B_min:.2f} T = {mu_q:.2e} cm2/Vs")
print(f"well {well:.0f} nm, barrier {barrier:.0f} meV, normal mass {mass_z:.2f} m0")
print(f"flat-well gap to second heavy-hole subband = {E_z[1]-E_z[0]:.1f} meV")
print("tests ok")
```

Output:

```
e/h = 2.41799 x 1e10 cm^-2 per T
given frequencies: 20.0 T and 24.0 T
density from lower frequency = 4.836 x 1e11 cm^-2
density from higher frequency = 5.803 x 1e11 cm^-2
total density = 10.639 x 1e11 cm^-2
imbalance (difference/total) = 0.0909
Hall slope 1/(e p) = 586.7 ohm/T
box count, upper branch = 4.836 x 1e11 cm^-2
box count, lower branch = 5.803 x 1e11 cm^-2
in-plane mass = 0.10 m0, |g| = 10, |zeta| = 0.25
A = hbar^2/2m = 381.00 meV nm^2
Fermi wave numbers k1, k2 = 0.2465, 0.2700 nm^-1
beta = 133.5 meV nm^3
Fermi energy = 25.15 meV
spin splitting 2 beta k^3 at k1, k2 = 4.00, 5.26 meV
cyclotron energy per tesla = 1.158 meV/T
warped contour, warp 0.15, B = 0.5 T: level index n plus one half at E_F
  diagonalized 44.578, from area 44.576, circle 43.456
zeta = -0.25: c upper, lower = 0.782, 0.783 T^-1
  exact local frequency: 20.066 T at B = 0.297 T; 23.933 T at B = 0.301 T
  exact local frequency: 20.481 T at B = 0.968 T; 23.478 T at B = 1.029 T
  simulated Fourier peaks = 20.10, 23.90 T
  densities read from them = 4.860, 5.779 x 1e11 cm^-2
zeta = +0.25: c upper, lower = 0.398, 0.399 T^-1
  exact local frequency: 20.034 T at B = 0.298 T; 23.965 T at B = 0.300 T
  exact local frequency: 20.300 T at B = 0.982 T; 23.683 T at B = 1.016 T
  simulated Fourier peaks = 20.05, 23.94 T
  densities read from them = 4.848, 5.789 x 1e11 cm^-2
field window = 0.25 to 0.60 T
window length in 1/B = 2.333 T^-1
least length to resolve the peaks = 0.250 T^-1
thermal factor for level spacing hbar w_c at 0.3 K, window ends = 0.623, 0.915
level width (Gaussian) = 0.10 meV
width damping factor for level spacing hbar w_c, window ends = 0.095, 0.664
equivalent quantum mobility at 0.25 T = 5.33e+04 cm2/Vs
well 10 nm, barrier 100 meV, normal mass 0.20 m0
flat-well gap to second heavy-hole subband = 32.9 meV
tests ok
```
